# Thermal barrier, write-error tail and retention in spin-torque memory

**Question.** A magnetic memory cell is written by a current pulse at a fixed ratio of current to critical current and a fixed damping rate. Why does a higher thermal barrier raise the small probability of a failed write only linearly, while it lengthens retention exponentially?

**Answer.** The two failures start from different parts of the thermal distribution. An idle cell loses its bit when a rare fluctuation carries the magnetization to the top of the barrier, and the probability of being there contains a Boltzmann exponential. During an overdriven write the torque removes the obstacle: the old state becomes unstable. A write fails when the magnetization stays so close to the old axis, where the torque vanishes, that it has not left when the pulse ends. What counts is the probability density at the axis. Thermal spread in each of the two transverse directions is proportional to $\Delta^{-1/2}$, so the density at the centre is proportional to $\Delta$.

### The motion during the pulse

Take a uniformly magnetized free layer with energy $E_b\sin^2\theta$, where $\theta$ is measured from the old state, and define $\Delta=E_b/(k_BT)$. Let $B_k=\mu_0H_k$ be the anisotropy field in tesla, $M_s$ the magnetization and $V$ the volume, so that $E_b=\tfrac12B_kM_sV$. With the spin polarization along the easy axis $\hat z$, the unit vector $\mathbf m$ obeys

$$\dot{\mathbf m}-\alpha\,\mathbf m\times\dot{\mathbf m}=\mathbf T,\qquad
\mathbf T=-\gamma B_k\cos\theta\,\mathbf m\times\hat z+\gamma a_J\,\mathbf m\times(\mathbf m\times\hat z).$$

Here $\alpha$ is the damping constant and $a_J$ the torque strength. For any vector $\mathbf v\perp\mathbf m$, $\mathbf m\times(\mathbf m\times\mathbf v)=-\mathbf v$. Acting with $1+\alpha\,\mathbf m\times$ therefore gives $(1+\alpha^2)\dot{\mathbf m}=\mathbf T+\alpha\,\mathbf m\times\mathbf T$.

The vector $\mathbf m\times\hat z$ has no $z$ component, and that of $\mathbf m\times(\mathbf m\times\hat z)=\mathbf m\cos\theta-\hat z$ is $-\sin^2\theta$. Hence

$$-\sin\theta\,\dot\theta=\frac{\gamma}{1+\alpha^2}\left(-a_J+\alpha B_k\cos\theta\right)\sin^2\theta .$$

With $i=a_J/(\alpha B_k)$ and $\tau=\alpha\gamma B_kt/(1+\alpha^2)$ this becomes

$$\frac{d\theta}{d\tau}=(i-\cos\theta)\sin\theta .$$

For $i>1$ the old state is unstable. Writing $a_J=\eta\hbar I/(2eM_sV)$, with $\eta$ a constant torque efficiency, gives the critical current $I_{c0}=4e\alpha E_b/(\eta\hbar)$ and $i=I/I_{c0}$. At fixed $\alpha$, $\eta$ and temperature, fixed overdrive thus means a current that grows in proportion to $\Delta$.

### Thermal spread near the axis

Let $p$ be the probability per solid angle and $D$ the isotropic diffusion constant in reduced time. Without current, the equilibrium flux must vanish:

$$-\cos\theta\sin\theta\,p-D\,\partial_\theta p=0 .$$

Since $p\propto e^{-\Delta\sin^2\theta}$ has $\partial_\theta p=-2\Delta\sin\theta\cos\theta\,p$, it follows that $D=1/(2\Delta)$.

Near the axis $p\propto e^{-\Delta\theta^2}$, so each transverse component starts with variance $1/(2\Delta)$. During the pulse it grows at rate $a=i-1$, and its variance $s$ obeys

$$\frac{ds}{d\tau}=2as+\frac1\Delta .$$

The constant solution is $-1/(2a\Delta)$. Adding $Ae^{2a\tau}$ and fitting $s(0)=1/(2\Delta)$ gives $A=(1+1/a)/(2\Delta)=i/(2a\Delta)$, hence

$$s(\tau)=\frac{i\,e^{2a\tau}-1}{2a\Delta}.$$

The starting spread and the spread added during the pulse both carry $1/\Delta$. This common scaling is the origin of the linear law.

### From small angles to the equator

After the pulse, a magnetization with $\theta<\pi/2$ relaxes back to the old state. For $\Delta\gg1$, noise matters little once the angle is well above the thermal spread. The nonlinear motion can then be absorbed into a coordinate $\rho(\theta)$ that equals $\theta$ at small angles and obeys $d\rho/d\tau=a\rho$ throughout. With $z=\cos\theta$ and $d\theta=-dz/\sin\theta$,

$$d\ln\rho^2=-\frac{2a\,dz}{(i-z)(1-z)(1+z)} .$$

The partial fractions are

$$\frac1{(i-z)(1-z)(1+z)}=-\frac{1}{(i^2-1)(i-z)}+\frac1{2(i-1)(1-z)}+\frac1{2(i+1)(1+z)} .$$

Integrating term by term gives

$$\rho^2=K(1-z)(1+z)^{-(i-1)/(i+1)}(i-z)^{-2/(i+1)} .$$

As $z\to1$, $1-z\to\theta^2/2$. Requiring $\rho^2\to\theta^2$ fixes $K=2\cdot2^{(i-1)/(i+1)}(i-1)^{2/(i+1)}$. At the equator, $z=0$, the result is

$$\rho^2=C(i)=2^{2i/(i+1)}\left(\frac{i-1}{i}\right)^{2/(i+1)} .$$

This number does not contain $\Delta$. A two-dimensional Gaussian with variance $s$ per component lies within radius $\sqrt C$ with probability $1-e^{-C/(2s)}$. The write error is therefore

$$W=1-\exp\left[-\frac{\Delta\,a\,C(i)}{i\,e^{2a\tau}-1}\right] .$$

When $ie^{2a\tau}\gg1$ and the exponent is small, $1-e^{-x}\approx x$ gives the tail

$$W\approx\Delta\,C(i)\,\frac{i-1}{i}\,e^{-2(i-1)\tau}.$$

Without noise during the pulse, the variance would be $e^{2a\tau}/(2\Delta)$ and the tail $\Delta Ce^{-2a\tau}$. Noise during the pulse multiplies this by $(i-1)/i<1$: it helps by moving stagnant magnetizations off the axis.

### Where the linear law ends

For very short pulses the exponent is large and $W$ saturates near one; a probability cannot keep growing linearly.

For long pulses, a small shift of the decay rate matters. Let $u$ be the failure probability as a function of starting angle. It evolves with pulse length as $\partial_\tau u=Lu$, where

$$Lu=\frac1{2\Delta}\frac{d}{dz}\left[(1-z^2)\frac{du}{dz}\right]-(i-z)(1-z^2)\frac{du}{dz}.$$

Set $z=1-y/\Delta$, so that $d/dz=-\Delta\,d/dy$ and $1-z^2=(2y/\Delta)(1-y/2\Delta)$. With primes for $d/dy$, $L=L_0+L_1$ to first order in $1/\Delta$:

$$L_0u=(yu')'+2ayu',\qquad L_1u=-\frac{(y^2u')'}{2\Delta}+\frac{2-a}{\Delta}y^2u' .$$

The function $f=e^{-2ay}$ satisfies $L_0f=-2af$. For any decaying $u$, integration by parts gives $\int_0^\infty L_0u\,dy=-2a\int_0^\infty u\,dy$. Integrating the first-order eigenvalue equation over $y$ therefore removes the unknown change of $f$ and leaves the shift of the decay rate,

$$\delta\lambda=-\frac{\int_0^\infty L_1f\,dy}{\int_0^\infty f\,dy}
=\frac{2-a}{\Delta}\,\frac{2a\cdot2/(2a)^3}{1/(2a)}=\frac{2-a}{a\Delta}=\frac{3-i}{(i-1)\Delta}.$$

The first term of $L_1$ integrates to zero. At $i=2$ and $\Delta=100$, a numerical solution of the diffusion equation gives $\Delta\,\delta\lambda=0.97$, against 1 from this formula. Strict linearity thus needs $|\delta\lambda|\tau\ll1$. The expansion itself needs $a^2\Delta\gg1$, so it fails close to the critical current.

### Why retention is exponential

With the current off, let $T(\theta)$ be the mean time to first reach the equator. It obeys $LT=-1$ with $i=0$. In terms of $\theta$, multiplying by $2\Delta\sin\theta\,e^{-\Delta\sin^2\theta}$ turns this into

$$\frac{d}{d\theta}\left[\sin\theta\,e^{-\Delta\sin^2\theta}\frac{dT}{d\theta}\right]=-2\Delta\sin\theta\,e^{-\Delta\sin^2\theta}.$$

Two integrations, with $T(\pi/2)=0$ and no flux at the pole, give

$$T(0)=2\Delta\int_0^{\pi/2}\frac{e^{\Delta\sin^2\theta}}{\sin\theta}\left[\int_0^\theta\sin\varphi\,e^{-\Delta\sin^2\varphi}d\varphi\right]d\theta .$$

For $\Delta\gg1$ the inner integral tends to $\int_0^\infty\varphi e^{-\Delta\varphi^2}d\varphi=1/(2\Delta)$. The outer one is dominated by the equator, where $\theta=\pi/2-x$ and the integrand is $e^{\Delta-\Delta x^2}$; this half Gaussian contributes $\tfrac12\sqrt{\pi/\Delta}\,e^\Delta$. By symmetry half of the arrivals fall back, which doubles the mean time:

$$\tau_{\rm ret}=2T(0)\approx\sqrt{\frac{\pi}{\Delta}}\;e^{\Delta}.$$

The exponential is the price of reaching the equator by fluctuations alone. In writing, the torque pays that price.

### Two cells in numbers

Consider layers 1.5 nm thick with diameters of 28 nm (A) and 34 nm (B). Both have $M_s=1000$ kA/m, $B_k=0.4$ T, $\alpha=0.01$ and $\eta=0.6$, at 300 K. The barriers are $\Delta_A=44.6$ and $\Delta_B=65.8$, a ratio of 1.474. The damping rate is 0.7043 per ns, so an 8 ns pulse has $\tau=0.7043\times8=5.634$. At $i=2.5$, $C=2.01$ and

$$W_A\approx44.6\times2.01\times0.6\times e^{-3\times5.634}=2.5\times10^{-6}.$$

The formula gives $3.6\times10^{-6}$ for B. The diffusion equation, solved numerically with relaxation after the pulse, gives $2.38\times10^{-6}$ and $3.54\times10^{-6}$; the formula is 3% and 2% above these values. Their ratio is 1.488, close to the barrier ratio. For A, removing the noise during the pulse raises the error to $4.0\times10^{-6}$; the noise factor is thus 0.589, against $(i-1)/i=0.6$.

Retention changes on another scale:

$$\frac{t_B}{t_A}=\frac{e^{65.76-44.60}}{\sqrt{1.474}}\approx1.3\times10^9 .$$

By the large-barrier formula it rises from $8.8\times10^9$ s (280 years) to $1.1\times10^{19}$ s ($3.6\times10^{11}$ years); the exact integral $2T(0)$ is about 2% longer, $9.0\times10^9$ s for A.

To restore A's write error in B, $\Delta e^{-2a\tau}$ must keep its value. The pulse must therefore lengthen by $\delta\tau=\ln(1.474)/3=0.129$, or 0.18 ns. The diffusion equation then gives $2.40\times10^{-6}$ for B.

The settings held fixed are essential. B's current is 69 µA, against 47 µA for A. If B receives A's current, its overdrive falls to 1.696 and its error rises to $1.2\times10^{-2}$, about 5000 times that of A. If instead the barrier is raised by the same ratio through $B_k$ at fixed volume, overdrive and pulse length, the damping rate rises too and the error falls to $1.2\times10^{-9}$.

### Beside a real junction

These inputs are rough typical values for small CoFeB/MgO perpendicular junctions; B's mean retention looks enormous, but a memory has many cells: among $10^9$ cells like B, about 0.03 bits are lost in ten years at 300 K and about $10^3$ at 358 K, so a barrier of this size is near what a large array needs, not far above it. A change of diameter also shifts $B_k$, which was held fixed above. The wider disc has a stronger demagnetizing field, which lowers $B_k$ by 0.033 T unless the interface anisotropy is retuned. At fixed overdrive this multiplies B's error by 3.7, more than the barrier itself does. A current 5% too low multiplies A's error by 3.7. At 358 K, with $M_s$ and $B_k$ kept at their 300 K values, the exact integral $2T(0)$ gives A a mean retention of only $7.2\times10^6$ s, about 83 days, and B one of $3.0\times10^{14}$ s. For an exchange stiffness of 15 pJ/m, a fully developed domain wall across the disc costs less than uniform rotation above about 44 nm. Such a wall is about 27 nm wide, however, and a partial twist of the magnetization becomes cheaper at a smaller size: above about 32 nm if the demagnetizing field is treated as part of a uniform anisotropy, and already above about 28 nm if the weaker stray field of the twisted state is included. A lies at this limit and B above it, where the twist lowers the barrier by an estimated several percent. Each percent of B's barrier shortens its retention by a factor of about two, so the retention times given for B are those of ideal uniform rotation and overestimate a real disc. This comparison of barriers does not prove that an overdriven reversal stays uniform. With a resistance-area product of 5 Ω µm² in the low-resistance state and a 1 nm oxide, the write field is 3.8 MV/cm, below a rough breakdown field of 10 MV/cm. In the other state, if its resistance is twice as high, the same current needs 7.6 MV/cm, which leaves little margin. Heating by the write current is neglected here.

## Computed results

```
A = smaller cell, B = larger cell; material inputs are rough
Temperature: 300 K
Magnetization: 1000 kA/m
Anisotropy field mu0 Hk: 0.4 T
Free-layer thickness: 1.5 nm
Gilbert damping: 0.01
Spin-torque efficiency: 0.6
Overdrive i: 2.5
Pulse length: 8 ns
Damping rate: 0.7043 1/ns
Reduced pulse length tau: 5.634
Capture factor C(i): 2.01
A diameter: 28 nm
A barrier delta: 44.6
A rms starting angle: 8.579 deg
A write current: 46.77 uA
A write error, formula: 2.455e-06
A write error, diffusion equation: 2.381e-06
A retention, formula: 8.814e+09 s
A retention, formula: 2.793e+02 yr
A retention, quadrature: 9.020e+09 s
A retention at 358 K: 7.007e+06 s
B diameter: 34 nm
B barrier delta: 65.76
B rms starting angle: 7.065 deg
B write current: 68.97 uA
B write error, formula: 3.620e-06
B write error, diffusion equation: 3.544e-06
B retention, formula: 1.125e+19 s
B retention, formula: 3.566e+11 yr
B retention, quadrature: 1.143e+19 s
B retention at 358 K: 2.902e+14 s
Barrier ratio B/A: 1.474
Write-error ratio B/A, diffusion equation: 1.488
Retention ratio B/A, formula: 1.277e+09
Pulse extension restoring the error: 0.1838 ns
B error with extended pulse: 2.402e-06
A error without noise in pulse: 4.045e-06
Factor due to noise in pulse, numerical: 0.5888
Factor due to noise in pulse, formula: 0.6
B overdrive at the current of A: 1.696
B error at the current of A: 1.203e-02
Error if Hk, not volume, raises delta: 1.150e-09
Large-barrier limit numerical/formula, i=2, 2.5, 4: 0.9980 0.9997 1.0000
Decay-rate shift times delta, i=2, numerical: 0.9718
Decay-rate shift times delta, i=2, formula: 1
Neglected: Hk drift from A to B by shape: -0.033 T
Neglected: B error factor from that drift: 3.7
Neglected: A error factor, current 5% low: 3.77
Neglected: wall reversal cheaper above: 44.1 nm
Neglected: oxide field: 3.8 MV/cm
Neglected: Joule heating of B, rough: 9.6 K
```
